**Two-band tunnelling through exponentially screened bands**

For screening length \(\lambda\), mode gap \(G\), interband velocity \(v\) and energy \(\varepsilon\) above the deep-channel conduction edge, the tunnelling length is \(L=\lambda\ln(1+G/\varepsilon)\) and the action is \(S=(\pi\lambda/2v)(\sqrt{G+\varepsilon}-\sqrt{\varepsilon})^2\), with \(\hbar=1\). The program asserts the decay constant against eigenvalues of the two-band matrix at imaginary momentum. It asserts the length and action against numerically located turning points and quadrature in position, and also asserts the near-edge and uniform-field limits. Direct integration of the two-band wave equation tests the full transmission formula, with a largest relative difference of \(5.2\times10^{-5}\) at the tested energies. For the rough InAs-like example, the action approaches 6.14 in units of \(\hbar\) while the length keeps growing. The output also shows that, in a long channel whose conduction edge flattens out, the full transmission vanishes at the edge although the WKB factor tends to \(4.6\times10^{-6}\). The remaining lines give rough sizes for source depletion, finite channel length, a one-band dispersion and other omissions. The depletion estimate assumes a fully depleted source, which leaves 0.657 eV of bending in the channel; including the remaining holes lowers this to about 0.62 eV. The 7% of the edge action lost beyond 30 nm is for a barrier simply cut off there. A drain 0.1 eV lower, screened over the same length \(\lambda\), removes about 23%.

## Numerical verification

```python
"""Two-band tunnelling through exponentially screened band bending.

Result under test: with valence edge Phi*exp(-x/lam), gap G, velocity v,
and energy eps above the deep-channel conduction edge,
    length L = lam*ln(1+G/eps)                       (diverges at eps=0)
    action S = pi*lam/(2v)*(sqrt(G+eps)-sqrt(eps))^2 (finite at eps=0)
The WKB factor is exp(-2S).  The full two-band transmission has an extra
threshold factor and vanishes as sqrt(eps).
Energies are in eV, lengths in nm; v denotes hbar*velocity in eV nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

HB2_M0 = const.hbar**2 / const.m_e / const.e * 1e18  # eV nm^2

# Rough InAs-like thin-body device parameters
bulk_gap, bulk_mass = 0.36, 0.023
body, lam, Phi, temperature = 10.0, 5.0, 0.80, 300.0
channel_length, acceptors_cm3 = 30.0, 5e19
rel_permittivity, heavy_mass = 15.0, 0.40

v = np.sqrt(HB2_M0 * bulk_gap / (2 * bulk_mass))
q_t = np.pi / body
G = np.sqrt(bulk_gap**2 + 4 * v**2 * q_t**2)
mass = HB2_M0 * G / (2 * v**2)


def kappa(w, gap=G):
    """Decay constant at energy w below the local conduction edge."""
    return np.sqrt(max(w * (gap - w), 0.0)) / v


def action_formula(eps, gap=G):
    return np.pi * lam / (2 * v) * (np.sqrt(gap + eps) - np.sqrt(eps))**2


def action_numeric(eps, gap=G, bending=Phi):
    """Find turning points, then integrate the decay constant in x."""
    x1 = brentq(lambda x: bending * np.exp(-x / lam) - gap - eps,
                -1.0, 400.0, xtol=1e-12)
    x2 = brentq(lambda x: np.log(bending / eps) - x / lam,
                -1.0, 400.0, xtol=1e-12)
    length = x2 - x1

    def integrand(theta):
        x = x1 + length * np.sin(theta)**2
        w = bending * np.exp(-x / lam) - eps
        return kappa(w, gap) * length * np.sin(2 * theta)

    value = quad(integrand, 0, np.pi / 2, epsabs=1e-11,
                 epsrel=1e-10, limit=300)[0]
    return length, value


def transmission_formula(eps):
    K = lam * np.sqrt(eps * (eps + G)) / v
    N = lam * (eps + G / 2) / v
    return (np.exp(-np.pi * (N - K)) * np.sinh(2 * np.pi * K)
            / np.sinh(np.pi * (N + K)))


def transmission_numeric(eps, flat_source):
    """Integrate the two-band wave equation from an outgoing channel wave."""
    half = G / 2
    eta = eps + half
    vk = np.sqrt(eps * (eps + G))
    ratio = (eta - vk) / half
    x_right = lam * np.log(Phi / 1e-8)
    x_left = 0.0 if flat_source else -lam * np.log(150 * v / lam / Phi)

    def equation(x, psi):
        local = eta - Phi * np.exp(-x / lam)
        return np.array([1j * (local * psi[0] - half * psi[1]) / v,
                         -1j * (local * psi[1] - half * psi[0]) / v])

    sol = solve_ivp(equation, (x_right, x_left),
                    np.array([1.0, ratio], dtype=complex),
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    plus, minus = sol.y[:, -1]
    depth = Phi * np.exp(-x_left / lam) - eta
    r = -(depth - np.sqrt(depth**2 - half**2)) / half
    incoming = (plus - r * minus) / (1 - r**2)
    return (1 - ratio**2) / (abs(incoming)**2 * (1 - r**2))


# Dispersion: eigenvalues at imaginary momentum, and curvature mass
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])


def hamiltonian(p):
    return v * (p * sz + q_t * sy) + bulk_gap / 2 * sx


for w in (0.1 * G, 0.4 * G, 0.85 * G):
    levels = np.linalg.eigvals(hamiltonian(1j * kappa(w)))
    assert np.min(abs(levels - (G / 2 - w))) < 1e-10
step = 1e-3
top = [np.linalg.eigvalsh(hamiltonian(p))[1] for p in (-step, 0, step)]
mass_numeric = HB2_M0 * step**2 / (top[0] - 2 * top[1] + top[2])
assert abs(mass_numeric / mass - 1) < 1e-4

# Length and action, including the bulk gap as a second case
S0 = np.pi / 2 * lam * np.sqrt(2 * mass * G / HB2_M0)
worst = 0.0
for gap in (bulk_gap, G):
    for eps in (0.1, 1e-2, 1e-4, 1e-7, 1e-10):
        L, S = action_numeric(eps, gap)
        edge = np.pi * lam * gap / (2 * v)
        worst = max(worst, abs(S / action_formula(eps, gap) - 1))
        assert abs(L - lam * np.log1p(gap / eps)) < 1e-7
        assert abs(S - edge * np.tanh(L / (4 * lam))) < 1e-6
assert worst < 1e-6

# Action exactly at the edge, integrated along the infinite tail
x_start = lam * np.log(Phi / G)


def edge_kappa(x):
    return kappa(Phi * np.exp(-x / lam))


def edge_action(a, b):
    points = np.linspace(a, b, 13)
    return sum(quad(edge_kappa, s, t, epsabs=1e-10)[0]
               for s, t in zip(points[:-1], points[1:]))


S_edge = edge_action(x_start, x_start + 60 * lam)
assert abs(S_edge / S0 - 1) < 1e-6
decay = edge_kappa(x_start + 14 * lam) / edge_kappa(x_start + 12 * lam)
assert abs(decay / np.exp(-1) - 1) < 1e-4

# Near-edge square root and large-energy uniform-field limit
small = 1e-6
cusp = (1 - action_numeric(small)[1] / S0) / np.sqrt(small / G)
assert abs(cusp - 2) < 0.01
high = 50 * G
S_high = action_numeric(high, G, 60 * G)[1]
slope = (high + G / 2) / lam
assert abs(S_high / (np.pi * G**2 / (8 * v * slope)) - 1) < 1e-4

# Full wave equation against the transmission formula
wave_error = 0.0
for eps in (0.1, 0.01, 1e-4, 1e-7):
    T_wave = transmission_numeric(eps, False)
    wave_error = max(wave_error, abs(T_wave / transmission_formula(eps) - 1))
assert wave_error < 2e-3
root_ratio = (transmission_numeric(4e-8, True)
              / transmission_numeric(1e-8, True))
assert abs(root_ratio - 2) < 0.02

# Sizes of neglected effects
eps_ref = 0.05
flat_ratio = transmission_numeric(eps_ref, True) / transmission_formula(eps_ref)
density = acceptors_cm3 * 1e6
coefficient = (rel_permittivity * const.epsilon_0
               / (2 * const.e * density * (lam * 1e-9)**2))
Phi_channel = (-1 + np.sqrt(1 + 4 * coefficient * Phi)) / (2 * coefficient)
assert Phi_channel > G  # edge turning point remains in the channel
fermi_depth = (HB2_M0 * (3 * np.pi**2 * density * 1e-27)**(2 / 3)
               / (2 * heavy_mass))
heavy_shift = HB2_M0 * q_t**2 / (2 * heavy_mass)
light_offset = (G - bulk_gap) / 2 - heavy_shift
tail = edge_action(channel_length, channel_length + 60 * lam)
one_band = quad(lambda x: np.sqrt(2 * mass * G * np.exp(-x / lam) / HB2_M0),
                0, 60 * lam, limit=300)[0]
thermal = const.k * temperature / const.e

print(f"Bulk gap = {bulk_gap:.2f} eV; bulk mass = {bulk_mass:.3f} m0")
print(f"Body = {body:.1f} nm; screening length = {lam:.1f} nm")
print(f"Total band bending = {Phi:.2f} eV")
print(f"hbar*v = {v:.4f} eV nm; transverse q = {q_t:.4f} 1/nm")
print(f"Mode gap = {G:.4f} eV; mode mass = {mass:.4f} m0")
print(f"Energy window Phi-G = {Phi-G:.4f} eV")
print(f"Peak junction field = {10*Phi/lam:.2f} MV/cm")
print(f"Edge turning point x1 = {x_start:.3f} nm")
print(f"Edge action: formula {S0:.5f}, quadrature {S_edge:.5f} (hbar)")
print(f"Edge WKB factor exp(-2S0) = {np.exp(-2*S0):.3e}")
print("eps(meV)  L(nm)  S(hbar)  kmax*L  WKB factor  full T")
for eps in (0.1, 0.01, 1e-3, 1e-4, 1e-6, 1e-8):
    L, S = action_numeric(eps)
    print(f"{1000*eps:8.5g} {L:7.2f} {S:8.4f} {G*L/(2*v):8.3f}"
          f" {np.exp(-2*S):.3e} {transmission_formula(eps):.3e}")
for multiple in (1, 2, 4, 8):
    share = edge_action(x_start, x_start + multiple * lam) / S_edge
    print(f"Edge action within {multiple} lambda of x1 = {100*share:.2f} %")
print(f"Near-edge coefficient at 0.001 meV = {cusp:.4f} (limit 2)")
print(f"Largest relative action error = {worst:.1e}")
print(f"Largest relative wave-equation error = {wave_error:.1e}")
print(f"Flat source: T(4 eps)/T(eps) near edge = {root_ratio:.4f}")
print(f"Flat/exponential-source T at 50 meV = {flat_ratio:.3f}")
print(f"Source doping = {acceptors_cm3:.1e} cm^-3")
print(f"Relative permittivity = {rel_permittivity:.1f}")
print(f"Source drop at full depletion = {Phi-Phi_channel:.3f} eV")
print(f"Bending left in channel at full depletion = {Phi_channel:.3f} eV")
print(f"Heavy-hole mass = {heavy_mass:.2f} m0")
print(f"Source Fermi depth, bulk heavy holes = {fermi_depth:.3f} eV")
print(f"Light-hole edge below heavy-hole edge = {light_offset:.3f} eV")
print(f"Channel length = {channel_length:.1f} nm")
print(f"Residual bending there = "
      f"{1000*Phi*np.exp(-channel_length/lam):.3f} meV")
print(f"Edge action beyond channel = {tail:.4f} hbar")
print(f"That share of edge action = {100*tail/S_edge:.2f} %")
print(f"One-band edge action = {one_band:.4f} hbar")
print(f"One-band edge WKB factor = {np.exp(-2*one_band):.3e}")
print(f"Temperature = {temperature:.0f} K; kT = {1000*thermal:.2f} meV")
print(f"Window/gap ratio for ionisation = {(Phi-G)/G:.3f}")
print("PASS")
```

Output:

```
Bulk gap = 0.36 eV; bulk mass = 0.023 m0
Body = 10.0 nm; screening length = 5.0 nm
Total band bending = 0.80 eV
hbar*v = 0.7722 eV nm; transverse q = 0.3142 1/nm
Mode gap = 0.6042 eV; mode mass = 0.0386 m0
Energy window Phi-G = 0.1958 eV
Peak junction field = 1.60 MV/cm
Edge turning point x1 = 1.404 nm
Edge action: formula 6.14475, quadrature 6.14475 (hbar)
Edge WKB factor exp(-2S0) = 4.600e-06
eps(meV)  L(nm)  S(hbar)  kmax*L  WKB factor  full T
     100    9.76   2.7811    3.818 3.840e-03 3.840e-03
      10   20.59   4.7540    8.054 7.425e-05 7.412e-05
       1   32.03   5.6647   12.529 1.201e-05 1.039e-05
     0.1   43.53   5.9887   17.030 6.285e-06 2.946e-06
   0.001   66.56   6.1290   26.037 4.747e-06 2.909e-07
   1e-05   89.58   6.1432   35.044 4.614e-06 2.909e-08
Edge action within 1 lambda of x1 = 27.81 %
Edge action within 2 lambda of x1 = 54.24 %
Edge action within 4 lambda of x1 = 82.82 %
Edge action within 8 lambda of x1 = 97.67 %
Near-edge coefficient at 0.001 meV = 1.9974 (limit 2)
Largest relative action error = 6.7e-16
Largest relative wave-equation error = 5.2e-05
Flat source: T(4 eps)/T(eps) near edge = 2.0000
Flat/exponential-source T at 50 meV = 1.299
Source doping = 5.0e+19 cm^-3
Relative permittivity = 15.0
Source drop at full depletion = 0.143 eV
Bending left in channel at full depletion = 0.657 eV
Heavy-hole mass = 0.40 m0
Source Fermi depth, bulk heavy holes = 0.124 eV
Light-hole edge below heavy-hole edge = 0.113 eV
Channel length = 30.0 nm
Residual bending there = 1.983 meV
Edge action beyond channel = 0.4480 hbar
That share of edge action = 7.29 %
One-band edge action = 7.8237 hbar
One-band edge WKB factor = 1.601e-07
Temperature = 300 K; kT = 25.85 meV
Window/gap ratio for ionisation = 0.324
PASS
```
